**Spurious field of a polar layer in a periodic cell**

A rigid layer with vacuum-level step S0, repeated with period L and no dipole correction, sits in a uniform field E = S0/L. If the layer polarizes, the field is E = S0/(L − ℓ), where ℓ = d(1 − 1/ε) for a slab of thickness d and relative permittivity ε. The program asserts the rigid result by comparing a Fourier solution of the Poisson equation with an open-boundary Coulomb sum, for two charge shapes and three periods. A finite-volume solution tests the polarizable field, the energy error and the iterated counter-dipole correction. For S0 = 0.24 V and L = 2 nm the output shows 1.2 MV/cm for the rigid layer and 1.6 MV/cm for a slab with d = 0.6 nm and ε = 6. The correction reduces the field by a factor of three per round, with alternating sign, and restores the step of 0.24 V. The program also sizes tunnelling, lateral corrugation and thermal carriers from rough material values.

## Numerical verification

```python
"""Spurious field of a polar layer in a periodic cell without dipole correction.

Result under test: rigid layer      E = S0 / L
                   polarizable one  E = S0 / (L - ell), ell = d (1 - 1/eps)
S0: vacuum-level step of the isolated layer (V); L: cell period (nm);
d, eps: slab thickness (nm) and relative permittivity; ell: dielectric length.
Charges are stored divided by epsilon_0, so a sheet charge is in V/nm and
a dipole per area is in V. A field of 1 V/nm equals 10 MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

S0, L0 = 0.24, 2.0
d, eps = 0.6, 6.0
periods = (2.0, 3.0, 4.0)
eps0 = const.epsilon_0 / const.e * 1e-9       # e / (V nm)


def gaussian(z, centre, width):
    return (np.exp(-0.5 * ((z - centre) / width) ** 2)
            / (width * np.sqrt(2 * np.pi)))


# Rigid layer: Fourier solution against the open-boundary Coulomb sum
rigid_field, rigid_energy = {}, {}
for separation, w_plus, w_minus in ((0.2, 0.03, 0.045), (0.5, 0.06, 0.04)):
    for L in periods:
        h = 0.0025
        n = round(L / h)
        z = np.arange(n) * h
        rho = S0 / separation * (
            gaussian(z, L / 2 + separation / 2, w_plus)
            - gaussian(z, L / 2 - separation / 2, w_minus))
        k = 2 * np.pi * np.fft.fftfreq(n, h)
        rho_k = np.fft.fft(rho)
        phi_k = np.zeros(n, complex)
        phi_k[1:] = rho_k[1:] / k[1:] ** 2
        phi_periodic = np.fft.ifft(phi_k).real
        phi_isolated = -0.5 * h * np.abs(z[:, None] - z[None, :]) @ rho
        step = phi_isolated[-1] - phi_isolated[0]
        field = -(phi_periodic[120] - phi_periodic[40]) / (80 * h)
        assert abs(step - S0) < 1e-6
        assert abs(field * L / step - 1) < 1e-5
        # the added field is uniform, inside the layer too
        remainder = phi_periodic - phi_isolated + field * z
        assert np.ptp(remainder) < 5e-5       # kink error of the Coulomb sum
        energy = 0.5 * h * np.sum(rho * (phi_periodic - phi_isolated))
        assert abs(energy / (-0.5 * S0 ** 2 / L) - 1) < 2e-3
        rigid_field[L] = field
        rigid_energy[L] = energy * eps0 * 1000


# Polarizable layer: finite-volume Poisson equation with permittivity
def stiffness(link_eps, h):
    """Link i joins node i to node i+1; the last link closes the cell."""
    n = len(link_eps)
    g = link_eps / h
    matrix = np.diag(g + np.roll(g, 1))
    i = np.arange(n)
    j = (i + 1) % n
    matrix[i, j] -= g
    matrix[j, i] -= g
    return matrix


def potential(link_eps, h, charge):
    # the constant matrix fixes the mean potential to zero
    return np.linalg.solve(stiffness(link_eps, h) + 1.0, charge)


h = 0.005
polar_field, polar_energy = {}, {}
for L in periods:
    n = round(L / h)
    z = np.arange(n) * h
    links = np.where(np.abs(z + h / 2 - L / 2) < d / 2, eps, 1.0)
    open_links = links.copy()
    open_links[-1] = 0.0
    plus = gaussian(z, L / 2 + 0.1, 0.03)
    minus = gaussian(z, L / 2 - 0.1, 0.045)
    charge = plus / plus.sum() - minus / minus.sum()
    phi_open = potential(open_links, h, charge)
    scale = S0 / (phi_open[-1] - phi_open[0])
    charge, phi_open = charge * scale, phi_open * scale
    # dielectric length from the response to charged outer plates
    plates = np.zeros(n)
    plates[0], plates[-1] = 1.0, -1.0
    response = potential(open_links, h, plates)
    ell = (n - 1) * h - (response[0] - response[-1])
    assert abs(ell - d * (1 - 1 / eps)) < 1e-7
    phi = potential(links, h, charge)
    field = -(phi[90] - phi[60]) / (30 * h)
    assert abs(field * (L - ell) / S0 - 1) < 1e-6
    assert S0 / L < field < S0 / (L - d)
    energy = 0.5 * np.sum(charge * (phi - phi_open))
    assert abs(energy / (-0.5 * S0 * field) - 1) < 1e-6
    polar_field[L] = field
    polar_energy[L] = energy * eps0 * 1000
    if L == L0:
        saved_links, saved_charge, saved_z = links, charge, z

# Counter-dipole in the vacuum, updated from the layer's total charge
counter = 0.0
fields, steps = [], []
for iteration in range(25):
    source = saved_charge.copy()
    source[20] += counter / h
    source[21] -= counter / h
    phi = potential(saved_links, h, source)
    fields.append(-(phi[90] - phi[60]) / (30 * h))
    total = -(np.roll(phi, -1) - 2 * phi + np.roll(phi, 1)) / h
    counter = np.sum((saved_z * total)[100:301])
    steps.append(counter)
ell = d * (1 - 1 / eps)
assert abs(steps[0] - fields[0] * L0) < 1e-7
assert abs(steps[0] - (S0 + ell * fields[0])) < 1e-7
assert abs(fields[1] / fields[0] + ell / (L0 - ell)) < 1e-6
assert abs(fields[-1]) < 1e-7 and abs(steps[-1] - S0) < 1e-7

# Sizes of neglected effects, with rough inputs
work_function, gap, mass, lattice, temperature = 5.0, 1.5, 0.5, 0.33, 300.0
E = polar_field[L0]
vacuum = L0 - d
vacuum_drop = E * vacuum
assert vacuum_drop < gap < work_function


def kappa(x):
    barrier = (work_function - E * x) * const.e
    return np.sqrt(2 * const.m_e * barrier) / const.hbar * 1e-9


exponent = 2 * quad(kappa, 0, vacuum)[0]
wave = solve_ivp(lambda x, y: [y[1], kappa(x) ** 2 * y[0]], (0, vacuum),
                 [1.0, kappa(0)], rtol=1e-9, atol=1e-9)
assert abs(2 * np.log(wave.y[0, -1]) - exponent) < 0.05
tunnelling = np.exp(-exponent)

G = 4 * np.pi / (np.sqrt(3) * lattice)
corrugation = np.exp(-G * vacuum / 2)
point = np.zeros(400)
point[0] = 1.0
lateral = np.linalg.solve(
    stiffness(np.ones(400), h) + G ** 2 * h * np.eye(400), point)
assert abs(lateral[80] / lateral[40] / np.exp(-G * 40 * h) - 1) < 0.01

kT = const.k * temperature
half_gap = gap * const.e / (2 * kT)
dos = mass * const.m_e / (np.pi * const.hbar ** 2)
carriers = dos * kT * np.exp(-half_gap) * 1e-4
fermi = quad(lambda x: 1 / (1 + np.exp(x + half_gap)), 0, 40,
             epsabs=0, epsrel=1e-9)[0]
assert abs(dos * kT * fermi * 1e-4 / carriers - 1) < 1e-6
screening = const.epsilon_0 * E * 1e9 / const.e * 1e-4
assert carriers < 1e-6 * screening

print(f"isolated vacuum-level step: {S0:.2f} V")
print(f"cell period: {L0:.1f} nm")
print(f"dipole per area of isolated layer: {S0 * eps0:.5f} e/nm")
print(f"rigid field, main result: {rigid_field[L0] / 10:.4f} V/angstrom")
print(f"slab thickness (rough): {d:.1f} nm")
print(f"slab relative permittivity (rough): {eps:.1f}")
print(f"dielectric length: {ell:.3f} nm")
for L in periods:
    print(f"period {L:.1f} nm: rigid field {rigid_field[L] * 10:.3f} MV/cm")
    print(f"  polarizable field {polar_field[L] * 10:.3f} MV/cm")
excess = 100 * (polar_field[L0] / rigid_field[L0] - 1)
print(f"excess of polarizable over rigid field, 2 nm: {excess:.1f} %")
print(f"energy error, rigid, 2 nm: {rigid_energy[L0]:.3f} meV/nm^2")
print(f"energy error, polarizable, 2 nm: {polar_energy[L0]:.3f} meV/nm^2")
print(f"enlarged step in uncorrected cell: {steps[0]:.3f} V")
for i in range(4):
    print(f"field after {i} corrections: {fields[i] * 10:.4f} MV/cm")
print(f"step after full correction: {steps[-1]:.4f} V")
print(f"upper bound on field, 2 nm: {S0 / (L0 - d) * 10:.3f} MV/cm")
print(f"vacuum width: {vacuum:.2f} nm")
print(f"potential drop across vacuum: {vacuum_drop:.3f} V")
print(f"work function (rough): {work_function:.1f} eV")
print(f"band gap (rough): {gap:.1f} eV")
print(f"tunnelling exponent: {exponent:.1f} (no unit)")
print(f"tunnelling factor: {tunnelling:.1e} (no unit)")
print(f"lattice constant (rough): {lattice:.2f} nm")
print(f"smallest lateral wave number: {G:.1f} 1/nm")
print(f"corrugation factor at mid-vacuum: {corrugation:.1e} (no unit)")
print(f"temperature: {temperature:.0f} K")
print(f"effective mass (rough): {mass:.1f} electron masses")
print(f"thermal electron sheet density: {carriers:.1e} cm^-2")
print(f"vacuum field as equivalent sheet density: {screening:.1e} cm^-2")
print("no test failed")
```

It prints:

```
isolated vacuum-level step: 0.24 V
cell period: 2.0 nm
dipole per area of isolated layer: 0.01326 e/nm
rigid field, main result: 0.0120 V/angstrom
slab thickness (rough): 0.6 nm
slab relative permittivity (rough): 6.0
dielectric length: 0.500 nm
period 2.0 nm: rigid field 1.200 MV/cm
  polarizable field 1.600 MV/cm
period 3.0 nm: rigid field 0.800 MV/cm
  polarizable field 0.960 MV/cm
period 4.0 nm: rigid field 0.600 MV/cm
  polarizable field 0.686 MV/cm
excess of polarizable over rigid field, 2 nm: 33.3 %
energy error, rigid, 2 nm: -0.796 meV/nm^2
energy error, polarizable, 2 nm: -1.061 meV/nm^2
enlarged step in uncorrected cell: 0.320 V
field after 0 corrections: 1.6000 MV/cm
field after 1 corrections: -0.5333 MV/cm
field after 2 corrections: 0.1778 MV/cm
field after 3 corrections: -0.0593 MV/cm
step after full correction: 0.2400 V
upper bound on field, 2 nm: 1.714 MV/cm
vacuum width: 1.40 nm
potential drop across vacuum: 0.224 V
work function (rough): 5.0 eV
band gap (rough): 1.5 eV
tunnelling exponent: 31.7 (no unit)
tunnelling factor: 1.7e-14 (no unit)
lattice constant (rough): 0.33 nm
smallest lateral wave number: 22.0 1/nm
corrugation factor at mid-vacuum: 2.1e-07 (no unit)
temperature: 300 K
effective mass (rough): 0.5 electron masses
thermal electron sheet density: 1.4e+00 cm^-2
vacuum field as equivalent sheet density: 8.8e+11 cm^-2
no test failed
```
